**Polarisation-induced electrons in a graded AlGaN layer**

A crystal whose polarisation P varies along z has bound charge density ρ_b = −dP/dz. Given a reservoir and sufficient thickness, electrons of density n ≈ ρ_b/e gather without impurity doping. For a linear grade of thickness L, the sheet density n_s obeys e n_s = ΔP − ρ_b W + εΔE_c/L, where ΔP is the fall in polarisation, W the surface depletion width, ε the permittivity and ΔE_c the band-edge rise in volts. The program asserts the bound-charge law against explicit charged planes, the stepped-alloy ripple against a sum over sheets, and the piezoelectric formula against elastic-energy minimisation. It also asserts the sheet-density formula, local density and threshold against a Poisson solution with Fermi–Dirac electrons. For GaN graded to Al0.3Ga0.7N over 100 nm, the full-alloy solution gives 1.03 × 10¹³ electrons per cm² at 300 K and 0.8 % fewer at 77 K with the surface barrier fixed. Removing the polarisation gradient removes the electrons, while full strain relaxation lowers their number by 55 %.

## Verification by program

```python
# Result under test: a graded polar crystal has bound charge rho_b = -dP/dz.
# With a surface reservoir of electrons and a thick enough grade, this charge
# is neutralised by mobile electrons, n close to rho_b/e, with no impurities.
# For constant permittivity eps and linear grading the electron sheet obeys
#   e*n_s = dP - rho_b*W + eps*dEc/L,
#   W = sqrt(2*eps*(Phi - u_f - Pi/n_f)/rho_b)    (energies in volts).
# z: growth axis, grade from 0 to L; P: zero-field polarisation;
# dP = P(0)-P(L); u = Ec-EF, u_f its value in the neutral interior;
# Phi: u at the surface; dEc: band-edge rise over the grade;
# Pi/n_f: electron pressure divided by density in the neutral interior.
# Material parameters are rough typical values for GaN and AlN.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma

e, eps0, hbar, m0, kB = sc.e, sc.epsilon_0, sc.hbar, sc.m_e, sc.k
NM, PER_CM3, PER_CM2 = 1e-9, 1e6, 1e4
X_TOP, LENGTH, BARRIER = 0.30, 100 * NM, 1.3
T_ROOM, T_COLD = 300.0, 77.0


# ---------- material model: x is the aluminium fraction ----------
def mix(x, gan, aln):
    return gan + (aln - gan) * x


def spontaneous(x):
    return mix(x, -0.034, -0.090) + 0.021 * x * (1 - x)


def elastic_set(x):
    strain = 3.189 / mix(x, 3.189, 3.112) - 1
    return (strain, mix(x, -0.49, -0.60), mix(x, 0.73, 1.46),
            mix(x, 103.0, 108.0), mix(x, 405.0, 373.0))


def piezo(x):
    strain, e31, e33, c13, c33 = elastic_set(x)
    return 2 * strain * (e31 - e33 * c13 / c33)


def total_polarisation(x):
    return spontaneous(x) + piezo(x)


def band_edge(x):
    return 0.7 * ((6.1 - 3.4) * x - 0.8 * x * (1 - x))


alloy = dict(pol=total_polarisation, eps=lambda x: eps0 * mix(x, 10.0, 8.5),
             ec=band_edge, mass=lambda x: m0 * mix(x, 0.20, 0.30))
delta_p = total_polarisation(0.0) - total_polarisation(X_TOP)
delta_ec = band_edge(X_TOP)
eps_mean = alloy["eps"](X_TOP / 2)
mass_mean = alloy["mass"](X_TOP / 2)
uniform = dict(pol=lambda x: -delta_p * x / X_TOP,
               eps=lambda x: eps_mean + 0 * x,
               ec=lambda x: delta_ec * x / X_TOP,
               mass=lambda x: mass_mean + 0 * x)


# ---------- Fermi-Dirac statistics ----------
def fermi_integral(order, eta):
    s = np.linspace(0, 11, 1101)
    eta = np.atleast_1d(eta)
    values = s ** (2 * order + 1) * expit(eta[:, None] - s ** 2)
    return 2 / gamma(order + 1) * (s[1] - s[0]) * values.sum(axis=1)


for order in (0.5, 1.5):
    direct = quad(lambda t: t ** order * expit(0.7 - t), 0, 60,
                  epsabs=1e-11, limit=200)[0] / gamma(order + 1)
    assert abs(fermi_integral(order, 0.7)[0] / direct - 1) < 1e-7
eta_table = np.linspace(-60, 60, 2401)
log_half = CubicSpline(eta_table, np.log(fermi_integral(0.5, eta_table)))


def band_states(mass, temperature):
    return 2 * (mass * kB * temperature / (2 * np.pi * hbar ** 2)) ** 1.5


def electron_density(u, mass, temperature):
    kt = kB * temperature / e
    eta = np.clip(-u / kt, -60, 60)
    n = band_states(mass, temperature) * np.exp(log_half(eta))
    return n, -n * log_half(eta, 1) / kt


# ---------- self-consistent Poisson solution ----------
def solve_grade(length, temperature, model, barrier=BARRIER):
    buffer = 200 * NM
    cells = max(100, int(round(length / (0.1 * NM))))
    z = np.concatenate((np.linspace(-buffer, 0, 2001)[:-1],
                        np.linspace(0, length, cells + 1)))
    middle = (z[1:] + z[:-1]) / 2
    edges = np.concatenate((z[:1], middle, z[-1:]))
    width = np.diff(edges)

    def composition(position):
        return X_TOP * np.clip(position / length, 0, 1)

    bound = -np.diff(model["pol"](composition(edges)))
    coupling = model["eps"](composition(middle)) / np.diff(z)
    ec = model["ec"](composition(z))
    mass = model["mass"](composition(z))
    v = -ec.copy()                      # electrostatic electron energy, eV
    v[-1] = barrier - ec[-1]
    for _ in range(400):
        n, slope = electron_density(v + ec, mass, temperature)
        flux = coupling * np.diff(v)    # eps times field at cell faces
        residual = np.zeros_like(v)
        residual[:-1] = flux - bound[:-1] + e * n[:-1] * width[:-1]
        residual[1:-1] -= flux[:-1]
        band = np.zeros((3, len(z)))
        band[0, 1:] = coupling
        band[1, :-1] = -coupling + e * slope[:-1] * width[:-1]
        band[1, 1:-1] -= coupling[:-1]
        band[1, -1] = 1
        band[2, :-2] = coupling[:-1]
        change = solve_banded((1, 1), band, -residual)
        v += change
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = electron_density(v + ec, mass, temperature)[0]
    top_d = coupling[-1] * (v[-1] - v[-2]) + bound[-1] - e * n[-1] * width[-1]
    return dict(z=z, u=v + ec, n=n, sheet=np.sum(n * width),
                inside=np.sum((n * width)[z > 0]),
                field=top_d / model["eps"](X_TOP))


# ---------- bound charge from explicit charged planes ----------
cell, plane = 0.5 * NM, 1.0
wave = 2 * np.pi / (200 * cell)
centre = np.arange(-50, 451) * cell
split = cell * (0.4 + 0.02 * np.sin(wave * centre))
points = np.linspace(50, 350, 61) * cell
blur = 1.5 * cell


def window(s):
    return np.exp(-s ** 2 / (2 * blur ** 2)) / (blur * np.sqrt(2 * np.pi))


averaged = plane * (window(points[:, None] - centre - split / 2)
                    - window(points[:, None] - centre + split / 2)).sum(axis=1)
minus_gradient = -plane * 0.02 * wave * np.cos(wave * points)
plane_error = (np.max(np.abs(averaged - minus_gradient))
               / np.max(np.abs(minus_gradient)))
assert plane_error < 0.005   # finite averaging window damps the wave slightly
positive = centre[:-1] + split[:-1] / 2
negative = centre[1:] - split[1:] / 2
other_pairing = plane * (positive - negative) / cell
first_pairing = plane * (0.4 + 0.02 * np.sin(wave * (centre[:-1] + cell / 2)))
offset = other_pairing - first_pairing
assert np.ptp(offset) < 1e-5 and abs(offset.mean() + plane) < 1e-5

# ---------- stepped alloy against smooth grade ----------
rho = delta_p / LENGTH
steps = 20
h = LENGTH / steps
sheets = (np.arange(steps) + 0.5) * h
zz = np.linspace(0, LENGTH, 4001)
stepped = -(rho * h / (2 * eps_mean)) * np.abs(zz[:, None] - sheets).sum(axis=1)
smooth = -rho / (4 * eps_mean) * (zz ** 2 + (LENGTH - zz) ** 2)
ripple = rho * h ** 2 / (8 * eps_mean)
assert abs(np.ptp(stepped - smooth) / ripple - 1) < 1e-6

# ---------- piezoelectric part from minimum elastic energy ----------
strain, e31, e33, c13, c33 = elastic_set(X_TOP)
ratio = minimize_scalar(lambda r: 2 * c13 * r + 0.5 * c33 * r ** 2).x
assert abs(strain * (2 * e31 + e33 * ratio) / piezo(X_TOP) - 1) < 1e-5

# ---------- closed formula against the Poisson solution ----------
kt = kB * T_ROOM / e
n_flat = rho / e
nc = band_states(mass_mean, T_ROOM)
eta_flat = brentq(lambda t: log_half(t) - np.log(n_flat / nc), -20, 40)
u_flat = -kt * eta_flat
pressure = kt * (fermi_integral(1.5, eta_flat)
                 / fermi_integral(0.5, eta_flat))[0]
depletion = np.sqrt(2 * eps_mean * (BARRIER - u_flat - pressure) / rho)
sheet_formula = (delta_p - rho * depletion + eps_mean * delta_ec / LENGTH) / e
simple = solve_grade(LENGTH, T_ROOM, uniform)
assert abs(simple["sheet"] / sheet_formula - 1) < 1e-3

# ---------- full alloy: local density, cause, cooling ----------
full = solve_grade(LENGTH, T_ROOM, alloy)
assert abs(full["sheet"] / sheet_formula - 1) < 0.10


def bound_density(z):
    d = 0.01 * NM
    return -(total_polarisation(X_TOP * (z + d) / LENGTH)
             - total_polarisation(X_TOP * (z - d) / LENGTH)) / (2 * d * e)


def edge_correction(z):
    d = 1.0 * NM

    def term(s):
        slope = (band_edge(X_TOP * (s + d) / LENGTH)
                 - band_edge(X_TOP * (s - d) / LENGTH)) / (2 * d)
        return alloy["eps"](X_TOP * s / LENGTH) * slope
    return (term(z + d) - term(z - d)) / (2 * d * e)


def local_density(z):
    return np.interp(z, full["z"], full["n"])


z_test = 40 * NM
plain_error = abs(bound_density(z_test) / local_density(z_test) - 1)
better_error = abs((bound_density(z_test) + edge_correction(z_test))
                   / local_density(z_test) - 1)
assert plain_error < 0.01 and better_error < 1e-3
assert better_error < 0.5 * plain_error

control = solve_grade(LENGTH, T_ROOM, dict(alloy, pol=lambda x: 0 * x))
assert control["sheet"] < 1e-6 * full["sheet"]
cold = solve_grade(LENGTH, T_COLD, alloy)
assert abs(cold["sheet"] / full["sheet"] - 1) < 0.05


def donor_fraction(temperature, donors=1e17 * PER_CM3, binding=0.030):
    thermal = kB * temperature / e

    def neutrality(u):
        ionised = donors / (1 + 2 * np.exp((binding - u) / thermal))
        return electron_density(u, 0.2 * m0, temperature)[0] - ionised
    u = brentq(neutrality, -0.05, 0.5)
    return float(electron_density(u, 0.2 * m0, temperature)[0]) / donors


donor_warm, donor_cold = donor_fraction(T_ROOM), donor_fraction(T_COLD)
assert donor_cold < 0.5 * donor_warm

# ---------- threshold thickness at fixed end compositions ----------
threshold = 2 * eps_mean * (BARRIER - delta_ec) / delta_p
thin = solve_grade(threshold / 2, T_ROOM, uniform)
thick = solve_grade(2 * threshold, T_ROOM, uniform)
u_thin = np.interp(0, thin["z"], thin["u"])
u_predicted = (BARRIER - delta_ec
               - delta_p * (threshold / 2) / (2 * eps_mean))
assert abs(u_thin - u_predicted) < 1e-5
assert thin["sheet"] < 1e8 * PER_CM2 and thick["sheet"] > 1e12 * PER_CM2

# ---------- sizes of neglected effects ----------
relaxed = solve_grade(LENGTH, T_ROOM, dict(alloy, pol=spontaneous))
low_pin = solve_grade(LENGTH, T_ROOM, alloy, barrier=1.0)
high_pin = solve_grade(LENGTH, T_ROOM, alloy, barrier=1.6)
plasmon = hbar * np.sqrt(n_flat / (mass_mean * eps_mean))   # in eV
quantum_shift = plasmon ** 2 / (12 * kt)
exchange = e / (4 * np.pi * eps_mean) * (3 * n_flat / np.pi) ** (1 / 3)
stiffening = e33 ** 2 / (c33 * 1e9) / eps_mean
background = 1e16 * PER_CM3 * 300 * NM


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Top Al fraction", X_TOP, "", ".2f")
show("Grade thickness", LENGTH / NM, "nm", ".0f")
show("Surface barrier Phi", BARRIER, "eV", ".2f")
show("Conduction-edge rise dEc", delta_ec, "eV")
show("Mean relative permittivity", eps_mean / eps0, "")
show("Mean electron mass", mass_mean / m0, "m_e")
show("In-plane strain at top", 100 * strain, "%")
show("Spontaneous part of dP",
     100 * (spontaneous(0) - spontaneous(X_TOP)), "uC/cm2")
show("Piezoelectric part of dP", -100 * piezo(X_TOP), "uC/cm2")
show("Total dP", 100 * delta_p, "uC/cm2")
show("dP/e", delta_p / e / PER_CM2, "cm^-2", ".3e")
show("Mean bound density rho_b/e", n_flat / PER_CM3, "cm^-3", ".3e")
show("Charged-plane test, largest error", 100 * plane_error, "%")
show("Potential ripple for 5 nm steps", 1e3 * ripple, "mV", ".2f")
show("Interior u_f, Fermi-Dirac", 1e3 * u_flat, "meV", ".2f")
show("Interior u_f, Boltzmann", 1e3 * kt * np.log(nc / n_flat), "meV", ".2f")
show("Pressure per electron", 1e3 * pressure, "meV", ".2f")
show("Depletion width W", depletion / NM, "nm", ".2f")
show("n_s, closed formula", sheet_formula / PER_CM2, "cm^-2", ".4e")
show("n_s, Poisson, uniform model", simple["sheet"] / PER_CM2, "cm^-2", ".4e")
show("n_s, Poisson, full alloy", full["sheet"] / PER_CM2, "cm^-2", ".4e")
show("Share of electrons inside grade",
     100 * full["inside"] / full["sheet"], "%", ".1f")
for depth in (20, 40, 60, 90):
    print(f"z = {depth} nm: bound/e {bound_density(depth * NM) / PER_CM3:.3e}, "
          f"n {local_density(depth * NM) / PER_CM3:.3e} cm^-3")
show("Error of n = rho_b/e at 40 nm", 100 * plain_error, "%")
show("Same with band-edge correction", 100 * better_error, "%", ".4f")
show("n_s without polarisation gradient",
     control["sheet"] / PER_CM2, "cm^-2", ".1e")
show("n_s at 77 K, full alloy", cold["sheet"] / PER_CM2, "cm^-2", ".4e")
show("Ionised 30 meV donors, 1e17 cm^-3, 300 K", 100 * donor_warm, "%", ".1f")
show("Ionised 30 meV donors, 1e17 cm^-3, 77 K", 100 * donor_cold, "%", ".1f")
show("Unscreened band bending dP*L/(2 eps)",
     delta_p * LENGTH / (2 * eps_mean), "eV", ".2f")
show("Threshold thickness L_c", threshold / NM, "nm", ".2f")
show("u(0) at L_c/2", u_thin, "eV", ".4f")
show("n_s at L_c/2", thin["sheet"] / PER_CM2, "cm^-2", ".2e")
show("n_s at 2 L_c (classical)", thick["sheet"] / PER_CM2, "cm^-2", ".2e")
show("Surface field, full alloy", full["field"] / 1e8, "MV/cm")
show("Field / rough 3 MV/cm breakdown", full["field"] / 3e8, "")
show("n_s if strain fully relaxed", relaxed["sheet"] / PER_CM2, "cm^-2", ".3e")
show("n_s for Phi = 1.0 eV", low_pin["sheet"] / PER_CM2, "cm^-2", ".3e")
show("n_s for Phi = 1.6 eV", high_pin["sheet"] / PER_CM2, "cm^-2", ".3e")
show("Impurity sheet, 1e16 cm^-3 over 300 nm",
     background / PER_CM2, "cm^-2", ".1e")
show("Thermal energy at 300 K", 1e3 * kt, "meV", ".2f")
show("Tunnelling energy E00", 1e3 * plasmon / 2, "meV", ".2f")
show("Leading quantum shift", 1e3 * quantum_shift, "meV", ".2f")
show("Exchange shift, zero-T estimate", 1e3 * exchange, "meV", ".2f")
show("Shift for 10% heavier axial mass",
     1e3 * kt * 0.5 * np.log(1.1), "meV", ".2f")
show("Electromechanical rise of permittivity", 100 * stiffening, "%", ".2f")
print("verified")
```

Printed output:

```
Top Al fraction: 0.30
Grade thickness: 100 nm
Surface barrier Phi: 1.30 eV
Conduction-edge rise dEc: 0.449 eV
Mean relative permittivity: 9.775
Mean electron mass: 0.215 m_e
In-plane strain at top: 0.730 %
Spontaneous part of dP: 1.239 uC/cm2
Piezoelectric part of dP: 1.129 uC/cm2
Total dP: 2.368 uC/cm2
dP/e: 1.478e+13 cm^-2
Mean bound density rho_b/e: 1.478e+18 cm^-3
Charged-plane test, largest error: 0.113 %
Potential ripple for 5 nm steps: 8.55 mV
Interior u_f, Fermi-Dirac: 8.25 meV
Interior u_f, Boltzmann: 13.60 meV
Pressure per electron: 28.52 meV
Depletion width W: 30.39 nm
n_s, closed formula: 1.0533e+13 cm^-2
n_s, Poisson, uniform model: 1.0533e+13 cm^-2
n_s, Poisson, full alloy: 1.0335e+13 cm^-2
Share of electrons inside grade: 95.5 %
z = 20 nm: bound/e 1.350e+18, n 1.352e+18 cm^-3
z = 40 nm: bound/e 1.435e+18, n 1.439e+18 cm^-3
z = 60 nm: bound/e 1.520e+18, n 1.493e+18 cm^-3
z = 90 nm: bound/e 1.649e+18, n 7.612e+08 cm^-3
Error of n = rho_b/e at 40 nm: 0.292 %
Same with band-edge correction: 0.0119 %
n_s without polarisation gradient: 2.4e-01 cm^-2
n_s at 77 K, full alloy: 1.0253e+13 cm^-2
Ionised 30 meV donors, 1e17 cm^-3, 300 K: 81.1 %
Ionised 30 meV donors, 1e17 cm^-3, 77 K: 11.8 %
Unscreened band bending dP*L/(2 eps): 13.68 eV
Threshold thickness L_c: 6.22 nm
u(0) at L_c/2: 0.4253 eV
n_s at L_c/2: 3.59e+06 cm^-2
n_s at 2 L_c (classical): 3.66e+12 cm^-2
Surface field, full alloy: 0.842 MV/cm
Field / rough 3 MV/cm breakdown: 0.281
n_s if strain fully relaxed: 4.616e+12 cm^-2
n_s for Phi = 1.0 eV: 1.093e+13 cm^-2
n_s for Phi = 1.6 eV: 9.812e+12 cm^-2
Impurity sheet, 1e16 cm^-3 over 300 nm: 3.0e+11 cm^-2
Thermal energy at 300 K: 25.85 meV
Tunnelling energy E00: 15.57 meV
Leading quantum shift: 3.13 meV
Exchange shift, zero-T estimate: 16.52 meV
Shift for 10% heavier axial mass: 1.23 meV
Electromechanical rise of permittivity: 2.63 %
verified
```
